# Front curvature and the slow lateral oxidation of thin AlAs layers: verification in Python

```python
# Lateral wet oxidation of a thin AlAs layer between inert walls.
# Result under test: a front with local normal speed k*exp(-a*curvature), meeting
# the walls at fixed angle theta (through AlAs), translates at a speed V with
#   k*exp(-t0/t) <= V <= C*k*exp(-t0/t),  t0 = 2*a*cos(theta),  1 < C < e/2.
# t: layer thickness; a = gamma*omega/(kB*T); gamma: front energy per area;
# omega: volume swept in the activated event; k: speed of a flat front;
# phi: tilt of the front, 0 at mid-layer and phi_m = 90 deg - theta at the wall;
# u = ln(k/V); P: oxidant permeation constant (diffusivity * inlet conc. / uptake).
import numpy as np
from scipy.constants import k as kB, e as qe
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize


def half_thickness_over_a(u, phi_m):
    """Integral of cos(phi)/(u - ln cos(phi)), with a stretched variable."""
    w = np.sqrt(2 * u)

    def f(z):
        phi = w * np.sinh(z)
        return np.cos(phi) * w * np.cosh(z) / (u - 0.5 * np.log1p(-np.sin(phi)**2))
    return quad(f, 0, np.arcsinh(phi_m / w), epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def log_slowdown(t_over_a, phi_m):
    """u = ln(k/V) of the steadily translating front."""
    top = 2 * np.sin(phi_m) / t_over_a
    return brentq(lambda u: half_thickness_over_a(u, phi_m) - t_over_a / 2,
                  1e-12, top * 1.001, xtol=1e-15, rtol=1e-12)


def log_prefactor(s):
    """ln C for s = cos(theta)."""
    return -((1 + s) * np.log(1 + s) - (1 - s) * np.log(1 - s) - 2 * s) / (2 * s)


# ---------- example parameters (rough typical values) ----------
T = 700.0                      # K
gamma = 1.5                    # J/m^2
theta = np.radians(30.0)
lattice = 0.566                # nm, AlAs
omega = lattice**3 / 4         # nm^3, one AlAs formula unit
k_flat = 1.0                   # um/min
P = 100.0                      # um^2/min
run_time = 60.0                # min
phi_m = np.pi / 2 - theta
s = np.cos(theta)
kT = kB * T                    # J
kT_eV = kT / qe
a = gamma * omega * 1e-27 / kT * 1e9   # nm
t0 = 2 * a * s                         # nm
C = np.exp(log_prefactor(s))

# ---------- test: wall energies set the angle and an arc is the energy minimum ----
n = 30
dy = 1.0 / n
weights = np.full(n + 1, dy)
weights[[0, -1]] = dy / 2


def interface_energy(h):
    length = np.sum(np.hypot(dy, np.diff(h)))
    return length + s * (h[0] + h[-1] - 2 * weights @ h)


best = minimize(interface_energy, np.zeros(n + 1), method="BFGS",
                options={"gtol": 1e-7, "maxiter": 2000}).x
sines = np.diff(best) / np.hypot(dy, np.diff(best))
wall_sine = -(1.5 * sines[-1] - 0.5 * sines[-2])
sag = best[n // 2] - best[0]
sag_arc = (1 - np.cos(phi_m)) / (2 * s)
assert abs(wall_sine - s) < 2e-3
assert abs(sag / sag_arc - 1) < 1e-2


# ---------- test: curvature cost of a bump, from a triangulated surface ----------
def bump_cost_ratio(height, radius_cyl=10.0, m=240):
    """(energy change due to curvature)/(gamma*volume*curvature), bump radius 1."""
    r, b = np.meshgrid(np.linspace(0, 1, m + 1),
                       np.linspace(0, 2 * np.pi, m + 1), indexing="ij")
    h = height * (1 - r**2)**2

    def area(R):
        x, z = r * np.cos(b), r * np.sin(b)
        X = np.stack([(R + h) * np.sin(x / R), (R + h) * np.cos(x / R), z], axis=-1)
        p, q, v, w = X[:-1, :-1], X[1:, :-1], X[1:, 1:], X[:-1, 1:]
        one = np.linalg.norm(np.cross(q - p, v - p), axis=-1)
        two = np.linalg.norm(np.cross(v - p, w - p), axis=-1)
        return 0.5 * np.sum(one + two)
    volume = height * np.pi / 3
    return (area(radius_cyl) - area(-radius_cyl)) / (2 * volume / radius_cyl)


ratio_shallow = bump_cost_ratio(0.2)
ratio_steep = bump_cost_ratio(1.0)
assert abs(ratio_shallow - 1) < 5e-3

# ---------- test: thickness-averaged curvature of a non-circular front ----------
width = 20.0


def curvature(y):
    q = 2 * y / width
    slope = -np.tan(phi_m) * (0.3 * q + 0.7 * q**3)
    second = -np.tan(phi_m) * (0.3 + 2.1 * q**2) * 2 / width
    return -second / (1 + slope**2)**1.5


mean_curv = quad(curvature, -width / 2, width / 2)[0] / width
assert abs(mean_curv * width / (2 * s) - 1) < 1e-8


# ---------- test: time evolution of the front reaches the predicted speed ----------
def evolve(t_nm, cells=120):
    """Half layer, lengths in nm, flat-front speed 1; returns speed and settling."""
    d = t_nm / 2 / cells
    y = (np.arange(cells) + 0.5) * d

    def speed(_, h):
        slope = np.concatenate([[0.0], np.diff(h) / d, [-np.tan(phi_m)]])
        sine = slope / np.sqrt(1 + slope**2)
        kappa = -np.diff(sine) / d
        mid = 0.5 * (slope[1:] + slope[:-1])
        return np.sqrt(1 + mid**2) * np.exp(-a * kappa)
    start = -np.tan(phi_m) * (t_nm / 2) * (2 * y / t_nm)**6 / 6
    end = 20 * t_nm**2 / a
    times = np.concatenate([[0.0], np.geomspace(1e-3 * end, end, 300)])
    sol = solve_ivp(speed, (0, end), start, method="LSODA", t_eval=times,
                    rtol=1e-8, atol=1e-8, lband=1, uband=1)
    assert sol.success
    rates = np.array([speed(0, h) for h in sol.y.T])
    spread = (rates.max(axis=1) - rates.min(axis=1)) / rates.mean(axis=1)
    assert spread[-1] < 1e-3
    settled = len(spread) - np.argmax(spread[::-1] > 0.01)
    return rates[-1].mean(), sol.y[:, settled].mean() - start.mean()


evolved = {}
for t_nm in (10.0, 40.0):
    evolved[t_nm] = evolve(t_nm)
    assert abs(evolved[t_nm][0] / np.exp(-log_slowdown(t_nm / a, phi_m)) - 1) < 3e-3

# ---------- test: bounds for all angles and thicknesses, and both limits ----------
largest = 0.0
for tilt_deg in (5, 20, 45, 60, 75, 89):
    tilt = np.radians(tilt_deg)
    sn = np.sin(tilt)
    direct = -quad(lambda p: np.cos(p) * np.log(np.cos(p)), 0, tilt)[0] / sn
    assert abs(direct - log_prefactor(sn)) < 1e-8
    assert log_prefactor(sn) < 1 - np.log(2)
    for ratio in np.geomspace(0.02, 200, 17):
        gain = 2 * sn / ratio - log_slowdown(ratio, tilt)
        assert -1e-8 < gain < log_prefactor(sn) + 1e-8
        largest = max(largest, np.exp(gain))
thin_gain = 2 * s / 0.01 - log_slowdown(0.01, phi_m)
assert abs(thin_gain - np.log(C)) < 2e-3
thick_ratio = log_slowdown(4000.0, phi_m) * 4000.0**2 / (2 * np.pi**2)
assert abs(thick_ratio - 1) < 5e-3


# ---------- test: transport in series, from transient moving-boundary diffusion ----
def depth(V, time):
    return P / V * (np.sqrt(1 + 2 * V**2 * time / P) - 1)


V_test, dilution, nodes, x_start, long_time = 0.6, 0.005, 30, 0.5, 400.0
eta = np.linspace(0, 1, nodes + 1)
de = eta[1]


def stefan(_, state):
    c, x = np.concatenate([[1.0], state[:-1]]), state[-1]
    ghost = c[-2] - 2 * de * x * V_test * c[-1] / P
    full = np.append(c, ghost)
    growth = V_test * c[-1]
    lap = (full[2:] - 2 * full[1:-1] + full[:-2]) / de**2
    grad = (full[2:] - full[:-2]) / (2 * de)
    return np.append(P / dilution / x**2 * lap + eta[1:] * growth / x * grad, growth)


sol = solve_ivp(stefan, (0, long_time), np.append(np.ones(nodes), x_start),
                method="BDF", rtol=1e-7, atol=1e-9)
x_num = sol.y[-1, -1]
offset = x_start / V_test + x_start**2 / (2 * P)
x_formula = depth(V_test, long_time + offset)
assert sol.success and abs(x_num / x_formula - 1) < 1e-2

# ---------- worked example and neglected effects ----------
print(f"temperature {T:.0f} K, kT {kT_eV:.4f} eV")
print(f"front energy {gamma:.2f} J/m^2, wall angle {np.degrees(theta):.0f} deg")
print(f"AlAs lattice constant {lattice:.3f} nm, event volume {omega:.4f} nm^3")
print(f"flat-front speed {k_flat:.2f} um/min, permeation P {P:.0f} um^2/min")
print(f"capillary length a {a:.2f} nm, characteristic thickness t0 {t0:.2f} nm")
print(f"thin-layer prefactor C {C:.4f}, ceiling e/2 {np.e / 2:.4f}")
u_of = {}
for t_nm in (10.0, 15.0, 20.0, 40.0, 80.0):
    u_of[t_nm] = log_slowdown(t_nm / a, phi_m)
    V = k_flat * np.exp(-u_of[t_nm])
    law = k_flat * np.exp(-t0 / t_nm)
    print(f"t {t_nm:.0f} nm: t0/t {t0 / t_nm:.3f}, V {V:.4f} um/min, "
          f"k exp(-t0/t) {law:.4f} um/min, ratio {V / law:.4f}")
    print(f"   depth after {run_time:.0f} min {depth(V, run_time):.2f} um, "
          f"without transport limit {V * run_time:.2f} um, P/V {P / V:.0f} um")
t0_read = (u_of[10.0] - u_of[20.0]) / (1 / 10.0 - 1 / 20.0)
print(f"t0 read from speeds at 10 and 20 nm: {t0_read:.2f} nm")
step = 1e-3
extra = kT_eV * (log_slowdown(10 / (a * (1 + step)), phi_m)
                 - log_slowdown(10 / (a * (1 - step)), phi_m)) / (2 * step)
print(f"mean curvature energy at 10 nm {kT_eV * t0 / 10:.4f} eV")
print(f"added apparent activation energy at 10 nm {extra:.4f} eV")

print(f"test, energy minimum: wall sine {wall_sine:.4f}, expected {s:.4f}")
print(f"test, bump cost/(gamma omega kappa): shallow {ratio_shallow:.4f}, "
      f"steep {ratio_steep:.4f}")
print(f"test, mean curvature {mean_curv:.5f} 1/nm, 2cos(theta)/t {2*s/width:.5f} 1/nm")
for t_nm, (v_num, settle) in evolved.items():
    print(f"test, evolved front {t_nm:.0f} nm: V/k {v_num:.4f}, integral condition "
          f"{np.exp(-u_of[t_nm]):.4f}, settles within {settle:.1f} nm")
print(f"test, largest V/(k exp(-t0/t)) in scan {largest:.4f}")
print(f"test, thick limit: u t^2/(2 pi^2 a^2) {thick_ratio:.4f} at t/a = 4000")
print(f"test, depth after {long_time:.0f} min at V {V_test:.1f} um/min: "
      f"diffusion {x_num:.2f} um, formula {x_formula:.2f} um")

modulus, misfit, drive = 100e9, 0.04, 2.0    # Pa, linear shrinkage, eV (all rough)
elastic = modulus * misfit**2 * omega * 1e-27 / kT
print(f"neglected, elastic bound ({modulus/1e9:.0f} GPa, {100*misfit:.0f}% misfit): "
      f"{elastic:.2f} kT per event")
theta_b = np.radians(45.0)
V_b = k_flat * np.exp(-log_slowdown(10 / a, np.pi / 2 - theta_b))
print(f"neglected, wall angle 45 deg instead: V at 10 nm {V_b:.4f} um/min")
mono = lattice / 2
change = np.exp(u_of[10.0] - log_slowdown((10 - mono) / a, phi_m)) - 1
print(f"neglected, one monolayer ({mono:.3f} nm) thinner at 10 nm: V {100*change:.1f} %")
R10 = 10 / (2 * s)
print(f"neglected, event size/front radius at 10 nm: {omega**(1/3):.3f} nm / {R10:.2f} nm"
      f" = {omega**(1/3) / R10:.3f}")
vary = k_flat * np.exp(-u_of[20.0]) * 0.020 / P
print(f"neglected, oxidant variation across front at 20 nm: about {vary:.1e}")
reverse = np.exp(-(drive - kT_eV * t0 / 10) / kT_eV)
stop = t0 * kT_eV / drive
print(f"neglected, reverse/forward rate at 10 nm for {drive:.0f} eV drive: {reverse:.1e}")
print(f"thermodynamic stopping thickness for that drive: {stop:.2f} nm")
print("verified")
```

Running it gives:

```
temperature 700 K, kT 0.0603 eV
front energy 1.50 J/m^2, wall angle 30 deg
AlAs lattice constant 0.566 nm, event volume 0.0453 nm^3
flat-front speed 1.00 um/min, permeation P 100 um^2/min
capillary length a 7.04 nm, characteristic thickness t0 12.19 nm
thin-layer prefactor C 1.1882, ceiling e/2 1.3591
t 10 nm: t0/t 1.219, V 0.3433 um/min, k exp(-t0/t) 0.2956 um/min, ratio 1.1610
   depth after 60 min 19.91 um, without transport limit 20.60 um, P/V 291 um
t 15 nm: t0/t 0.812, V 0.5105 um/min, k exp(-t0/t) 0.4438 um/min, ratio 1.1503
   depth after 60 min 28.55 um, without transport limit 30.63 um, P/V 196 um
t 20 nm: t0/t 0.609, V 0.6204 um/min, k exp(-t0/t) 0.5437 um/min, ratio 1.1410
   depth after 60 min 33.70 um, without transport limit 37.22 um, P/V 161 um
t 40 nm: t0/t 0.305, V 0.8209 um/min, k exp(-t0/t) 0.7374 um/min, ratio 1.1132
   depth after 60 min 42.01 um, without transport limit 49.25 um, P/V 122 um
t 80 nm: t0/t 0.152, V 0.9289 um/min, k exp(-t0/t) 0.8587 um/min, ratio 1.0817
   depth after 60 min 45.93 um, without transport limit 55.73 um, P/V 108 um
t0 read from speeds at 10 and 20 nm: 11.84 nm
mean curvature energy at 10 nm 0.0735 eV
added apparent activation energy at 10 nm 0.0723 eV
test, energy minimum: wall sine 0.8660, expected 0.8660
test, bump cost/(gamma omega kappa): shallow 1.0006, steep 1.1189
test, mean curvature 0.08660 1/nm, 2cos(theta)/t 0.08660 1/nm
test, evolved front 10 nm: V/k 0.3433, integral condition 0.3433, settles within 2.8 nm
test, evolved front 40 nm: V/k 0.8209, integral condition 0.8209, settles within 23.5 nm
test, largest V/(k exp(-t0/t)) in scan 1.3559
test, thick limit: u t^2/(2 pi^2 a^2) 0.9968 at t/a = 4000
test, depth after 400 min at V 0.6 um/min: diffusion 161.87 um, formula 161.88 um
neglected, elastic bound (100 GPa, 4% misfit): 0.75 kT per event
neglected, wall angle 45 deg instead: V at 10 nm 0.4051 um/min
neglected, one monolayer (0.283 nm) thinner at 10 nm: V -3.4 %
neglected, event size/front radius at 10 nm: 0.357 nm / 5.77 nm = 0.062
neglected, oxidant variation across front at 20 nm: about 1.2e-04
neglected, reverse/forward rate at 10 nm for 2 eV drive: 1.3e-14
thermodynamic stopping thickness for that drive: 0.37 nm
verified
```
